# Thick-Film Thickness from Reflectance Fringes: Group Index and Window Bias

## What goes wrong

The reflectance of a thick film oscillates with wavenumber, and its Fourier transform has a peak near the round-trip optical path, twice the index times the thickness. Dividing the peak position by twice the refractive index looks like the natural way to get the thickness. For the 10 µm silicon carbide layer treated below, this gives 10.479 µm, an error of 479 nm. The peak measures how fast the fringe phase changes with wavenumber, and in a dispersive film that rate is set by the group index. The window then decides where in the band the group index is sampled, and it lets other parts of the spectrum leak into the peak.

## Signal model

Let $\sigma$ be the vacuum wavenumber, $d$ the thickness and $n(\sigma)$ the real index of a lossless film. Light falls at normal incidence from air. With time factor $e^{-i\omega t}$, absorbing media have index $n+ik$, $k>0$. The amplitude reflectances are

$$r_{01}=\frac{1-n}{1+n}<0,\qquad r_{12}=\frac{n-n_2}{n+n_2},$$

where $n_2$ is the substrate index. Put $z=r_{12}e^{4\pi i n\sigma d}$. Summing all internal reflections gives the Airy result

$$R=\left|\frac{r_{01}+z}{1+r_{01}z}\right|^2=\frac{r_{01}^2+2r_{01}\mathrm{Re}\,z+|z|^2}{1+2r_{01}\mathrm{Re}\,z+r_{01}^2|z|^2}.$$

For $|r_{12}|\ll1$, expand the denominator and keep first order in $z$. The numerator contributes $2r_{01}\mathrm{Re}\,z$ and the denominator $-2r_{01}^3\mathrm{Re}\,z$:

$$R\simeq r_{01}^2+2r_{01}(1-r_{01}^2)\,\mathrm{Re}\,z=r_{01}^2+A\cos\Phi,$$

$$A=2|r_{01}|(1-r_{01}^2)|r_{12}|,\qquad \Phi=4\pi n\sigma d+\varphi+\pi,\qquad \varphi=\arg r_{12}.$$

The $\pi$ comes from the negative sign of $r_{01}$. Subtracting a fitted smooth baseline leaves $S=A\cos\Phi+p$, where $p$ is whatever the fit got wrong, including any part of the fringe that it absorbed.

## Where the peak lies

With window $w$ and $g=wA$, the transform is

$$F(x)=\int wS\,e^{-2\pi i\sigma x}d\sigma=M(x)+P(x),\qquad M=\tfrac12\int g\,e^{i(\Phi-2\pi\sigma x)}d\sigma.$$

$P$ holds the baseline error and the image term from $e^{-i\Phi}$. Set it aside for now. Let $\langle\cdot\rangle$, Var and Cov be taken with weight $g$, and let $G=\int g\,d\sigma$, $\bar\sigma=\langle\sigma\rangle$, $V=\mathrm{Var}\,\sigma$. With $\psi=\Phi-2\pi\sigma x$, expansion about $\langle\psi\rangle$ removes the linear term:

$$|M|^2\simeq\frac{G^2}{4}(1-\mathrm{Var}\,\psi).$$

The next terms are of fourth order in $\psi-\langle\psi\rangle$. The peak therefore minimizes

$$\mathrm{Var}\,\psi=\mathrm{Var}\,\Phi-4\pi x\,\mathrm{Cov}(\Phi,\sigma)+4\pi^2x^2V.$$

Setting the $x$ derivative to zero gives $x_p=\mathrm{Cov}(\Phi,\sigma)/(2\pi V)$, the weighted regression slope of phase on wavenumber. Inserting $\Phi$,

$$x_p=2Nd+x_\varphi,\quad N=\frac{\mathrm{Cov}(n\sigma,\sigma)}{V},\quad x_\varphi=\frac{\mathrm{Cov}(\varphi,\sigma)}{2\pi V},\quad d=\frac{x_p-x_\varphi}{2N}.$$

**Why $N$ is a group index.** Let $T(s)=\int_s^{\sigma_2}g(\sigma-\bar\sigma)d\sigma$ on the band $[\sigma_1,\sigma_2]$. It vanishes at both ends, because the first moment about $\bar\sigma$ is zero. It rises below $\bar\sigma$ and falls above, so $T\ge0$. Since $g(\sigma-\bar\sigma)=-T'$, integration by parts gives

$$GVN=-\int T'\,n\sigma\,d\sigma=\int T\,n_g\,d\sigma,\qquad n_g=\frac{d(n\sigma)}{d\sigma}.$$

Repeating this with $n\sigma$ replaced by $\sigma$ shows $\int T\,d\sigma=GV$. Thus $N$ is an average of $n_g$ with the positive, normalized weight $T/(GV)$. If $g$ is symmetric and $n\sigma$ is quadratic, $n_g$ is linear, the weight is symmetric, and $N=n_g(\bar\sigma)$. Without dispersion, $N=n$.

## Window-induced bias

The window acts in two ways. It changes $N$, which the regression formula accounts for, and it controls leakage, which needs a separate estimate.

Write $u=\sigma-\bar\sigma$ and multiply $F$ by $e^{2\pi i\bar\sigma x}$, which leaves its modulus unchanged. Let $x_0$ be the leakage-free peak and $\alpha=\langle\Phi\rangle$. Neglecting phase curvature, near $x_0$

$$M\simeq\frac G2e^{i\alpha}\left[1-2\pi^2V(x-x_0)^2\right],\qquad P=\int q\,e^{-2\pi iux}d\sigma,\qquad q=wp+\tfrac12ge^{-i\Phi}.$$

To first order in $P$, $|F|^2\simeq|M|^2+G\,\mathrm{Re}[e^{-i\alpha}P]$. At the displaced maximum $x_0+\delta$,

$$-2\pi^2G^2V\delta+G\,\mathrm{Re}[e^{-i\alpha}P'(x_0)]=0.$$

Differentiating $P$ brings down $-2\pi iu$, and $\mathrm{Re}(-2\pi iZ)=2\pi\,\mathrm{Im}\,Z$, so

$$\delta=\frac{\mathrm{Im}\,Z}{\pi GV},\qquad Z=\int u\,q\,e^{-i\alpha-2\pi iux_0}d\sigma.$$

**Pure tone.** Take $A=1$, $p=0$, a band of width $W$ and an integer number $m=Wx_0$ of fringes. Then $q=\frac12we^{-i\alpha-2\pi iux_0}$. For an even window the cosine part of the integral vanishes, leaving

$$\mathrm{Im}\,Z=-\tfrac12\cos(2\alpha)J,\qquad J=\int uw\sin(ku)\,du,\qquad k=4\pi x_0.$$

For the rectangular window, integration by parts gives

$$J=-\frac{W\cos(kW/2)}{k}+\frac{2\sin(kW/2)}{k^2}=-\frac Wk,$$

because $kW/2=2\pi m$. With $G=W$ and $V=W^2/12$,

$$\left|\frac{\delta}{x_0}\right|_{\max}=\frac{3}{2\pi^2m^2}.$$

For Hann, $w=\frac12[1+\cos(bu)]$ with $b=2\pi/W$. The product of cosine and sine splits into frequencies $k\pm b$, whose cosine at the band edge is $-1$. Hence

$$J=-\frac{W}{2k}+\frac W4\left(\frac1{k+b}+\frac1{k-b}\right)=\frac{Wb^2}{2k(k^2-b^2)}=\frac{W^2}{8\pi m(4m^2-1)},$$

using $k=2mb$. Here $G=W/2$ and $V=vW^2$ with $v=1/12-1/(2\pi^2)$, so

$$\left|\frac{\delta}{x_0}\right|_{\max}=\frac{1}{8\pi^2v\,m^2(4m^2-1)}.$$

The rectangular bias falls as $m^{-2}$, the Hann bias as $m^{-4}$ for large $m$. A test with ten fringes and 24 starting phases gave largest relative shifts of $1.519\times10^{-3}$ and $9.72\times10^{-6}$; the formulas give $1.520\times10^{-3}$ and $9.715\times10^{-6}$.

**Noise.** Independent errors of standard deviation $s$ at the sample points are a random $p$. The sine squared in $(\mathrm{Im}\,Z)^2$ averages to one half over many fringes. In sums over samples, $GV=\sum gu^2$, so

$$s_d=\frac{s\sqrt{\frac12\sum w^2u^2}}{2\pi N\sum gu^2}.$$

This neglects the small part of the noise removed by the baseline fit.

## The scheme

    input: uniform sigma, R, film index n, window w,
           amplitude shape A, interface phase phi
    S  = R - cubic least-squares fit to R
    y  = w * S
    Y  = abs(FFT(y, zero-padded))
    discard x < 4 / W
    k  = position of largest Y
    xp = maximize abs(sum(y * exp(-2 pi i sigma x)))
         for x between grid points k-1 and k+1
    g  = w * A
    N  = regression slope of n*sigma on sigma, weight g
    xf = regression slope of phi on sigma, weight g, / (2 pi)
    return (xp - xf) / (2 N)

A constant factor in $A$ cancels, so its shape suffices. A padded transform of length $L$ costs $O(L\log L)$; each refinement step costs $O(n_s)$ for $n_s$ samples. The regressions and the cubic fit are also linear in $n_s$. Refinement matters: the unpadded bin in the example corresponds to 0.950 µm, so choosing the nearest unpadded bin could err by half that. Padding gives the refinement a closer starting point.

## Worked example: an epitaxial layer

The layer is lightly doped 4H-SiC on a heavily n-doped 4H-SiC wafer. Both have the same lattice, and the free carriers of the substrate supply the contrast. The permittivity of the layer is modelled as

$$\varepsilon=1+\frac{\varepsilon_\infty-1}{1-\sigma^2/\sigma_U^2}+\frac{\varepsilon_\infty(\sigma_L^2-\sigma_T^2)}{\sigma_T^2-\sigma^2},$$

with $\varepsilon_\infty=6.56$, phonon wavenumbers $\sigma_T=797$ and $\sigma_L=970$ cm⁻¹, and an electronic resonance at $\sigma_U=60000$ cm⁻¹. From $n^2=\varepsilon$, $n_g=n+\sigma\varepsilon'/(2n)$. At 3000 cm⁻¹, $n=2.5168$ and $n_g=2.6248$.

The carriers lower the substrate permittivity by $\sigma_p^2/(\sigma^2+i\gamma\sigma)$. A density of $10^{19}$ cm⁻³, mass $0.40\,m_e$ and mobility 40 cm²/Vs give $\sigma_p=1497$ and $\gamma=584$ cm⁻¹. Since $n-n_2=(n^2-n_2^2)/(n+n_2)$,

$$r_{12}=\frac{\sigma_p^2}{(\sigma^2+i\gamma\sigma)(n+n_2)^2}.$$

For $\gamma\ll\sigma$ and weak contrast, $A$ falls roughly as $\sigma^{-2}$. Over the band of 2000 to 4000 cm⁻¹ it drops from 0.0163 to 0.0038. The phase is close to $-\arctan(\gamma/\sigma)$, which rises with $\sigma$ and so lengthens the apparent path. The largest second-order term omitted from $R$ is $5.3\times10^{-4}$, about 3% of the largest $A$.

The spectrum is computed from the full recursion, without noise, at 1001 points. With a Hann window the peak is at $x_p=52.7464$ µm, or 10.55 fringes in the band. The successive readings are:

- Phase index at band centre: $52.7464/(2\times2.5168)=10.479$ µm.
- Group index at band centre: $52.7464/(2\times2.6248)=10.048$ µm.
- $N=2.62837$, weighted by the window alone: 10.034 µm.
- $N=2.63155$, weighted by $wA$: 10.022 µm.
- Interface path $x_\varphi=0.1151$ µm removed: $(52.7464-0.1151)/(2\times2.63155)=10.000$ µm.

Weighting by $A$ raises $N$ because it favours low wavenumbers. Well above the phonon, the lattice term in $\varepsilon$ is about $-B/\sigma^2$ with $B=\varepsilon_\infty(\sigma_L^2-\sigma_T^2)$. It adds $-B/(2n\sigma)$ to $n\sigma$ and hence about $B/(2n\sigma^2)$ to $n_g$, which grows towards low $\sigma$. This asymptotic form shows the trend but understates the size, because the band is not far above $\sigma_T$: it gives 0.103 at 2000 cm⁻¹ and 0.025 at 4000 cm⁻¹, where the full lattice term adds 0.171 and 0.028. The electronic term acts the other way but is weaker here.

The substrate density need not be known to get $N$: the shape $A\propto\sigma^{-2}$ gives 2.63142. The interface phase does need $\gamma$, and through $n_2$ it also depends weakly on the density. The arctangent estimate gives $x_\varphi=107$ nm instead of 115 nm, a difference of about 1.5 nm in thickness.

To expose leakage, the thickness was scanned from 9.75 to 10.25 µm with band and baseline order fixed. The largest bias, relative to the regression prediction for each window, was 15.7 nm for rectangular, 0.18 nm for Hann and 0.11 nm for Blackman. The leakage formula gave 15.1, 0.18 and 0.10 nm. For the rectangular window its largest mismatch at any one thickness was 0.84 nm.

Each window also needs its own $N$ and $x_\varphi$, since both are weighted by $g$. The rectangular value of $N$ is 2.63717; using the Hann value with a rectangular-window peak would add $10\,\text{µm}\times(2.63717/2.63155-1)\simeq21$ nm, whatever the fringe phase.

With noise of $2\times10^{-4}$ in $R$, 600 simulated Hann measurements scattered by 1.04 nm, as the noise formula gives. At this noise level the rectangular window's leakage can exceed the Hann window's random error by an order of magnitude.

## Failure modes and their cures

**Too few fringes.** Leakage grows and the peak approaches the baseline residue. The cutoff $x\ge4/W$ excludes films below about $4\times0.950=3.8$ µm in this band. A wider band lowers that limit if the film remains transparent and its index is known there.

**Undersampling.** A step $\Delta\sigma$ requires $x_p<1/(2\Delta\sigma)$. The 2 cm⁻¹ step used here puts this limit at 0.25 cm, or about 475 µm of film. Because the group index varies over the band, aliasing begins somewhat below that thickness. With point samples of $R$, thicker films alias to a false peak. A Fourier-transform spectrometer behaves differently: it records optical paths only up to its maximum path difference, so fringes beyond that path are removed from the spectrum rather than aliased, and the limit is set by the instrument resolution.

**Phase curvature.** The curvature of $n\sigma$ contributes a residual phase proportional to $d$, and the curvature of $\varphi$ adds a small part independent of $d$. At the peak the rms value of the total is 0.054 rad for 10 µm and 0.503 rad for 100 µm. The peak height relative to $G/2$ is about $e^{-\mathrm{Var}\,\psi/2}$, whose expansion starts with the $1-\mathrm{Var}\,\psi/2$ found above. For 100 µm this predicts 0.881, and the computed height is 0.891. The thickness error is then $-37$ nm. The estimate holds only while $\mathrm{Var}\,\psi$ is well below one. At 200 µm it gives 0.605 against a computed 0.721, and the thickness error of the regression formula grows to about $-310$ nm; at 400 µm it is about $-1.1$ µm.

The cure is to transform against $n\sigma$:

$$\widetilde F(t)=\int wS\,e^{-4\pi in\sigma t}d\sigma.$$

The remaining phase is $4\pi n\sigma(d-t)+\varphi$, up to a constant. Minimizing its variance gives

$$t_p=d+\frac{\mathrm{Cov}(\varphi,n\sigma)}{4\pi\,\mathrm{Var}(n\sigma)}.$$

After subtraction of the last term, the 100 µm error is below 0.01 nm in this noiseless model. Since film, band and window were unchanged, this identifies the curvature of $n\sigma$ as the source of the 37 nm. The method costs a direct search in $t$, which the ordinary FFT peak can start. It still relies on the assumed index.

## What limits a real measurement

Infrared reflectance is used in practice to measure SiC epitaxial layers. The layer thickness and material parameters here are rough typical values, with the substrate doping towards the high end. Lower doping weakens the fringes and raises the random error in proportion to $1/A$. The leakage from the baseline residue grows as well: for $10^{18}$ cm⁻³ and a mobility of 200 cm²/Vs, the largest noiseless error over the same thickness scan rises to about 27 nm for the rectangular window and 0.5 nm for Hann. The sub-nanometre agreement above is numerical accuracy within the model; it is not the accuracy of an instrument.

For this 10 µm layer, grown directly on the substrate with an abrupt interface, the largest errors found come from the assumed optical constants. If the true $\varepsilon_\infty$ is 1% higher than assumed, the reading is 50 nm too large. Omitting electronic dispersion from $N$ would add 30 nm. A 2 cm⁻¹ error in $\sigma_L$ matters by 3 nm, and $10^{16}$ carriers per cm³ in the layer by 0.2 nm. The substrate damping enters through $x_\varphi$: a true mobility of 30 or 60 cm²/Vs, analysed with 40, shifts the reading by about $+6$ or $-7$ nm.

Real doping profiles are not abrupt. In a thin linear ramp, equal slices reflect almost equal amplitudes, with phases spread evenly about that of the middle slice. Their sum has the phase of the midpoint, so the reading refers to that depth. A 100 nm ramp extending into the layer changed the computed reading by $-49.6$ nm, close to the expected $-50$ nm. Whether this is an error depends on which depth is called the interface. Epitaxial wafers often also have a moderately doped buffer between layer and substrate, which this model omits. If the stronger reflection comes from the bottom of the buffer, the reading includes roughly the buffer thickness, which can be hundreds of nanometres, but interference between the two reflections can shift it substantially. Such a wafer needs a model with both interfaces.

A focused beam replaces $n\sigma$ by $\sigma\sqrt{n^2-\sin^2\theta}$. For a cone of half-angle 10° filled uniformly in $\sin^2\theta$, treating the light as normally incident gives a reading about 11 nm too small, as estimated from the mean $\sin^2\theta$. Using that mean in $N$ corrects for the cone as long as the spread of fringe phase across it, about $2\pi\sigma d\sin^2\theta_{\max}/n$ or 0.2 rad here, stays small. Much thicker films or much wider cones need the angle average of $R$ itself. Light crossing a 350 µm wafer and returning keeps a fraction $8\times10^{-7}$ of its intensity at 4000 cm⁻¹. That fraction depends strongly on the doping: at $10^{18}$ cm⁻³ and 200 cm²/Vs it is about 0.75, and the back face can no longer be neglected in $R$. Any fringes it produces lie at a path tens of times longer than the layer's, well separated from the peak.

For this example, a reported uncertainty should be built from the optical constants, the doping profile and the beam geometry, with the nanometre-scale noise added to them.

## Computed values

```
band 2000 to 4000 cm^-1, step 2 cm^-1, 1001 points
eps_inf 6.56, TO 797, LO 970, UV 60000 cm^-1
substrate: 1.0e+19 cm^-3, mass 0.40 m_e, mobility 40 cm2/Vs
plasma wavenumber (unscreened) 1497, damping 584 cm^-1
true thickness 10.000 um
at 3000 cm^-1: n 2.5168, n_g 2.6248
fringe amplitude A at band ends 0.01628, 0.00383
largest second-order part of R 5.33e-04
Hann peak x_p 52.7464 um; fringes in band 10.55
unpadded FFT bin as thickness 0.950 um
N: window only 2.62837, window*A 2.63155, window/sigma^2 2.63142
x_phi 115.1 nm; from arctan 107.3 nm
d, phase index at band centre: 10.4789 um, error +478.92 nm
d, group index at band centre: 10.0476 um, error +47.61 nm
d, N weighted by window only: 10.0341 um, error +34.06 nm
d, N weighted by window*A: 10.0219 um, error +21.92 nm
d, same, interface phase removed: 10.0001 um, error +0.05 nm
d, sigma^-2 weight, phase removed: 10.0005 um
d, transform against n*sigma, phase removed: 10.0000 um
pure tone, 10 fringes, rectangular: largest relative shift 1.519e-03, law 1.520e-03
pure tone, 10 fringes, Hann: largest relative shift 9.720e-06, law 9.715e-06
thickness scan 9.75 to 10.25 um, largest leakage bias:
  rectangular: N 2.63717, bias 15.74 nm, formula 15.09 nm, largest mismatch 0.84 nm
  Hann: N 2.63155, bias 0.18 nm, formula 0.18 nm, largest mismatch 0.04 nm
  Blackman: N 2.63063, bias 0.11 nm, formula 0.10 nm, largest mismatch 0.04 nm
noise 2.0e-04 in R: scatter of d 1.04 nm, formula 1.04 nm
rms residual phase: 10 um 0.054 rad, 100 um 0.503 rad
100 um relative peak height 0.8914, formula 0.8812
100 um error: regression -36.84 nm, n*sigma transform -0.00 nm
change of the 10 um reading from effects left out:
  true eps_inf 1% higher: +49.9 nm
  true LO 2 cm^-1 higher: +3.11 nm
  electronic dispersion ignored in N: +30.3 nm
  layer carriers 1e16 cm^-3: +0.19 nm
  beam cone of half-angle 10 deg: -10.9 nm
  doping ramp of 100 nm into layer: -49.6 nm
round-trip intensity through 350 um wafer at 4000 cm^-1: 8.2e-07
```
